# Evaporative cooling in a low-pressure afterglow

**Conventions.** $T_e$ is the electron temperature in energy units, $m$ the electron mass, $M$ the mass of a singly charged positive ion, $e>0$ the elementary charge. Power is switched off at $t=0$; the subscript 0 marks values at that instant.

**Premises of the model**

- Slab plasma between two floating walls a distance $L$ apart, with thin sheaths and no negative ions.
- $T_e$ is uniform and the electrons stay Maxwellian. $n$ is the density averaged over the gap.
- No ionization and no volume recombination after switch-off.
- Ions are cold, start from rest and reach the sheath edge without collisions, at the Bohm speed $u_B=\sqrt{T_e/M}$ of the instantaneous $T_e$.
- The ratio $h=n_s/n$ of sheath-edge density to mean density is constant in time.

Two walls then give the loss frequency

$$\nu=\frac{2hu_B}{L}=\nu_0\left(\frac{T_e}{T_{e0}}\right)^{1/2}.$$

## Problem 1. The floating sheath

Find the potential drop $V_s$ across the sheath.

**Solution.** A floating wall draws no net current, so the electron and ion fluxes to it are equal. An electron reaches the wall if its velocity normal to the wall satisfies $\tfrac12 mv_x^2>eV_s$ at the sheath edge. Integrating $v_x$ over that part of the Maxwellian gives

$$\Gamma_e=n_s\sqrt{\frac{T_e}{2\pi m}}\;e^{-eV_s/T_e}.$$

The ion flux is $\Gamma_i=n_s\sqrt{T_e/M}$. Equating the two, $n_s$ and $T_e$ cancel from the prefactors:

$$\eta\equiv\frac{eV_s}{T_e}=\frac12\ln\frac{M}{2\pi m}.$$

The drop measured in $T_e$ is a constant set by the mass ratio. As the electrons cool, $V_s$ falls in proportion to $T_e$.

## Problem 2. Energy removed per lost pair

Show that each electron–ion pair lost to the wall takes $aT_e$ from the electrons, with $a=\tfrac52+\tfrac12\ln[M/(2\pi m)]$.

**Solution.** Three contributions add up.

*Normal motion.* Let $u=mv_x^2/(2T_e)$. The flux-weighted distribution is $e^{-u}\,du$, and the electrons that escape have $u>\eta$. Their mean is

$$\langle u\rangle=\frac{\int_\eta^\infty u\,e^{-u}\,du}{\int_\eta^\infty e^{-u}\,du}=\eta+1.$$

*Transverse motion.* Two degrees of freedom carry $T_e/2$ each, together $T_e$.

*Presheath.* Outside the sheath, electrons and ions move with equal flux, so the field takes from the electrons the power it gives to the ions. An ion that starts from rest and arrives at $u_B$ has received $\tfrac12Mu_B^2=\tfrac12T_e$. The model books this share when the pair leaves, and omits the kinetic energy stored in ions still in the gap.

The sum is

$$a=(\eta+1)+1+\tfrac12=\frac52+\frac12\ln\frac{M}{2\pi m}.$$

Of this energy, $2T_e$ arrives at the wall as kinetic energy of the electron. The remaining $(\eta+\tfrac12)T_e$ has passed to the ion through the field.

## Problem 3. Temperature against density

Relate $T_e$ to $n$ without solving for time.

**Solution.** Particle and energy balances read

$$\frac{dn}{dt}=-\nu n,\qquad \frac{d}{dt}\left(\frac32nT_e\right)=-aT_e\,\nu n.$$

Expand the second derivative and insert the first equation:

$$\frac32n\frac{dT_e}{dt}-\frac32T_e\nu n=-aT_e\nu n .$$

With $\gamma\equiv a-\tfrac32$ this becomes

$$\frac{dT_e}{dt}=-\frac{2\gamma}{3}\,\nu T_e .$$

The subtraction of $\tfrac32$ is the evaporative step: a lost electron removes its average share $\tfrac32T_e$ without changing the temperature of the rest, and the excess $\gamma T_e$ cools them. Dividing by $dn/dt$ eliminates $\nu$:

$$\frac{d\ln T_e}{d\ln n}=\frac{2\gamma}{3}\quad\Longrightarrow\quad \frac{T_e}{T_{e0}}=\left(\frac{n}{n_0}\right)^{2\gamma/3}.$$

This relation does not depend on $L$, $h$ or the form of $\nu$.

*How steep is it?* $\gamma$ grows with $M$. For the proton, the lightest positive ion, $2\gamma/3$ is 2.56. Every heavier ion gives a larger exponent, so the fractional fall of $T_e$ is faster than that of $n$.

*Energy check.* Let the plasma drain completely. The energy removed per unit volume is

$$\int_0^{n_0}aT_e\,dn=\frac{a\,n_0T_{e0}}{1+2\gamma/3}=\frac32n_0T_{e0},$$

which is the initial electron energy density.

## Problem 4. Decay in time

Solve for $T_e(t)$ and $n(t)$.

**Solution.** Insert $\nu=\nu_0(T_e/T_{e0})^{1/2}$ and use $y=(T_e/T_{e0})^{-1/2}$, with $y(0)=1$. Then

$$\frac{dy}{dt}=-\frac{y}{2T_e}\frac{dT_e}{dt}=\frac{\gamma}{3}\,\nu y=\frac{\gamma\nu_0}{3},$$

because $\nu y=\nu_0$. The right side is constant, so $y=1+t/\tau$ and

$$\boxed{T_e=T_{e0}\left(1+\frac t\tau\right)^{-2},\qquad \tau=\frac{3}{(a-\frac32)\,\nu_0}}$$

The loss frequency is now $\nu=\nu_0/(1+t/\tau)$. Integrating $d\ln n/dt=-\nu$ gives $\ln(n/n_0)=-\nu_0\tau\ln(1+t/\tau)$, hence

$$\boxed{n=n_0\left(1+\frac t\tau\right)^{-q},\qquad q=\nu_0\tau=\frac{3}{a-\frac32}}$$

Both decays are power laws. Cooling lowers the Bohm speed, and with it the rate at which the plasma drains.

## Problem 5. Half-lives

Find the times at which $T_e$ and $n$ have halved. Compare the second with the half-life at fixed $T_e=T_{e0}$.

**Solution.** Setting each power law to $\tfrac12$,

$$t_T=(\sqrt2-1)\,\tau,\qquad t_n=(2^{1/q}-1)\,\tau .$$

At fixed temperature $n=n_0e^{-\nu_0t}$, with half-life $t_{\rm iso}=\ln2/\nu_0=\tau\ln2/q$. With $x=\ln2/q$,

$$\frac{t_n}{t_{\rm iso}}=\frac{e^x-1}{x}>1 .$$

The temperature at $t_n$ is $2^{-2/q}\,T_{e0}$.

## Problem 6. Additional energy losses

Electrons also lose energy in collisions with atoms, at a rate $Q\ge0$ per electron. How do the two decays respond?

**Solution.** The temperature equation becomes

$$\frac32\frac{dT_e}{dt}=-\gamma\nu T_e-Q .$$

In terms of $y$,

$$\frac{dy}{dt}=\frac1\tau+\frac{Q\,T_{e0}^{1/2}}{3\,T_e^{3/2}}\ \ge\ \frac1\tau .$$

Hence $y\ge1+t/\tau$: the electrons are at most as hot as without $Q$. Since $\ln(n_0/n)=\nu_0\int_0^t dt'/y$, the density is at least as high as without $Q$. Extra cooling speeds up the fall of $T_e$ and slows down the fall of $n$.

*Case A: extra loss $bT_e$ per lost pair, $b$ constant.* Replace $\gamma$ by $\gamma+b$. The power laws keep their form, but $\tau$ and the density exponent $q$ both shrink.

*Case B: $Q=\tfrac32\kappa T_e$, $\kappa$ constant.* Now $dy/dt=1/\tau+\kappa y/2$, so

$$y=e^{\kappa t/2}+\frac{2}{\kappa\tau}\left(e^{\kappa t/2}-1\right),$$

$$\frac{n}{n_0}=\left[1+\frac{2}{\kappa\tau}\left(1-e^{-\kappa t/2}\right)\right]^{-q}.$$

For $\kappa\to0$ both return to Problem 4. For $\kappa>0$ the temperature ends in an exponential decay, and the density tends to the finite value $n_0[1+2/(\kappa\tau)]^{-q}$. Such a loss therefore changes the form of the decay as well as its time scale.

## Problem 7. Mercury vapour at 0.5 Pa

Apply the model to an afterglow in mercury vapour at 0.5 Pa, with $M$ = 200.59 amu. The assumed parameters are:

- gap $L$ = 15 mm, density ratio $h$ = 0.5;
- initial values $T_{e0}$ = 2 eV and $n_0$ = 10¹⁶ m$^{-3}$;
- gas temperature $T_g$ = 320 K;
- ion–atom collision cross-section $\sigma$ = 10⁻¹⁸ m$^2$;
- rate coefficient for electron momentum transfer $K_m$ = 2 × 10⁻¹³ m$^3$/s, independent of energy.

**Solution.**

*Step 1: premises that depend on pressure and density.* The atom density is $n_g=p/(k_BT_g)$ = 1.13 × 10²⁰ m$^{-3}$. The ion mean free path $1/(n_g\sigma)$ is 8.84 mm, longer than the half gap of 7.50 mm. An ion from the midplane crosses the half gap without a collision with probability $e^{-n_g\sigma L/2}$ = 0.428, so the collisionless presheath remains an assumption here. The initial Debye length $\sqrt{\varepsilon_0T_{e0}/(n_0e^2)}$ is 0.105 mm, less than a hundredth of the gap. It varies as $(T_e/n)^{1/2}\propto(1+t/\tau)^{-(1-q/2)}$ and so shrinks during the decay when $q<2$, which step 2 confirms.

*Step 2: coefficients.* The mass ratio gives $\eta$ = 5.49, $a$ = 7.99 and $\gamma$ = 6.49. The density exponent is $q$ = 0.463, against 2 for the temperature. In terms of density, $T_e\propto n^{2\gamma/3}$ with $2\gamma/3$ = 4.32.

*Step 3: time scale.* The initial Bohm speed is 981 m/s, so $\nu_0=2hu_B/L$ = 6.54 × 10⁴ s$^{-1}$ and $\tau$ = 7.07 µs. At the initial Bohm speed an ion needs $L/(2u_B)$ = 7.65 µs to cross half the gap, which is longer than $\tau$. That the ion flux follows the instantaneous $T_e$ is therefore a premise of the model and does not follow from a separation of time scales.

*Step 4: decay.* The last column holds $T_e$ fixed at $T_{e0}$.

| $t/\tau$ | $t$ (µs) | $T_e$ (eV) | $V_s$ (V) | $n/n_0$ | $e^{-\nu_0t}$ |
|---|---|---|---|---|---|
| 0 | 0 | 2 | 11.0 | 1 | 1 |
| 1 | 7.07 | 0.500 | 2.74 | 0.726 | 0.630 |
| 2 | 14.1 | 0.222 | 1.22 | 0.602 | 0.396 |
| 3 | 21.2 | 0.125 | 0.686 | 0.527 | 0.250 |

*Step 5: half-lives.* The temperature halves after 2.93 µs, the density after 24.6 µs. At fixed temperature the density would halve after 10.6 µs, less than half as long. When half the plasma is left, $T_e$ is 0.0999 eV, still 3.62 times $k_BT_g$. The cold-ion premise is used down to this ratio.

*Step 6: elastic cooling.* For atoms at rest, an elastic collision that deflects the electron by an angle $\theta$ removes the fraction $(2m/M)(1-\cos\theta)$ of its energy, to first order in $m/M$. The coefficient $K_m$ for momentum transfer contains the same weight $1-\cos\theta$, so this is case B of Problem 6 with $\kappa=2(m/M)n_gK_m$ = 124 s$^{-1}$. At $t=3\tau$ it lowers $T_e$ by 0.164 percent, so evaporation to the walls sets the cooling in this model.

**Result.** For the assumed discharge,

$$T_e=T_{e0}\left(1+\frac t\tau\right)^{-2},\qquad n=n_0\left(1+\frac t\tau\right)^{-q},$$

with $\tau$ = 7.07 µs and $q$ = 0.463. At $t=3\tau$ the electrons have lost 93.8 percent of their temperature, while 52.7 percent of the plasma remains.